Why reciprocal neutral-impurity and alloy mobilities do not add exactly

**What scaling fixes, and what it leaves open**

Let electrons in a nondegenerate parabolic band be scattered by neutral donors, at a rate independent of the electron energy E, and by alloy disorder, at a rate proportional to √E. With u = √(E/kT), the two relaxation times are

τ_N = constant,  τ_A = t_A/u.

The thermal distribution contains no energy except kT, and E has been measured in kT. The low-field mobility can therefore depend only on the mass and on the two times τ_N and t_A. Since it is proportional to a time, dimensions require

μ = μ_N F(ρ),  ρ = μ_N/μ_A,

where μ_N and μ_A are the mobilities that each mechanism would give alone. Scaling does not fix F. Adding reciprocal mobilities (Matthiessen's rule) amounts to the claim F = 1/(1 + ρ). This claim has the right dimensions and the right limits at ρ → 0 and ρ → ∞, yet it is false between them.

Atomic units are used in the algebra: ħ, the elementary charge and the free-electron mass are 1. Numbers are given in eV, Å, cm⁻³ and cm²/Vs.

**The average that defines the mobility**

Both scatterers are taken as elastic and isotropic: a collision sends the electron to any state of the same energy with equal probability. A weak force f changes the Boltzmann distribution f₀ by f₁, which is odd in the wave vector measured from the valley minimum. The number scattered into a state is proportional to the average of f₁ over the energy surface, which is zero. Only out-scattering remains, and independent out-scattering rates add:

1/τ(E) = 1/τ_N + 1/τ_A(E).

The rule is thus correct at each energy. In the steady state,

f·v df₀/dE = −f₁/τ, and df₀/dE = −f₀/kT, so f₁ = τ f₀ (f·v)/kT.

The mobility along axis i is the Boltzmann average of v_i²τ/kT. For an ellipsoidal valley put k_i = √m_i κ_i. Then E = κ²/2 and v_i² = κ_i²/m_i, whose angular average is 2E/(3m_i). Equally filled valleys along the cubic axes average 1/m_i to

1/m_c = (2/m_t + 1/m_l)/3.

With x = E/kT, the density of states proportional to √x and ∫√x e^(−x) dx = √π/2,

μ = (1/m_c)(2/3)(2/√π) ∫ x^(3/2) τ e^(−x) dx.

Substituting x = u², dx = 2u du gives

μ = ⟨τ⟩/m_c,  ⟨h⟩ = (8/(3√π)) ∫₀^∞ u⁴ e^(−u²) h(u) du.

All averages below follow from ∫₀^∞ uⁿ e^(−u²) du = ½Γ((n+1)/2). In particular ⟨1⟩ = 1 and

⟨1/u⟩ = 4/(3√π) = 0.752,  ⟨u⟩ = 8/(3√π) = 1.505,  ⟨1/u²⟩ = 2/3.

**The counter-example in closed form**

Let r = τ_N/t_A. Then τ = τ_N/(1 + ru). Since μ_A = t_A⟨1/u⟩/m_c, we have ρ = r/⟨1/u⟩, or r = 4ρ/(3√π). With b = 1/r,

F = ⟨b/(u + b)⟩ = (8b/(3√π)) J,  J = ∫₀^∞ u⁴ e^(−u²)/(u + b) du.

Polynomial division gives

u⁴/(u + b) = u³ − bu² + b²u − b³ + b⁴/(u + b),

and term-by-term integration gives

J = 1/2 − b√π/4 + b²/2 − b³√π/2 + b⁴G,  G = ∫₀^∞ e^(−u²)/(u + b) du.

To find G, write 1/(u + b) = (u − b)/(u² − b²) and take principal values at u = b. In the part with numerator u, set s = u²:

½ PV∫₀^∞ e^(−s)/(s − b²) ds = −½ e^(−b²) Ei(b²),

which is the definition of the exponential integral Ei after the shift s = b² + t. In the other part,

−b/(u² − b²) = ½[1/(u + b) − 1/(u − b)].

Reversing the sign of u in the first term joins the two half-lines:

H = −½ PV∫ e^(−u²)/(u − b) du, over all real u.

The shift u = b + t leaves the factor e^(−b²)e^(−t²)e^(−2bt)/t. Only the odd part of e^(−2bt), which is −sinh(2bt), survives:

H = ½ e^(−b²) K(b),  K(b) = ∫ e^(−t²) sinh(2bt)/t dt.

Now K(0) = 0 and K′(b) = 2∫ e^(−t²) cosh(2bt) dt = 2√π e^(b²). Hence

H = √π D(b),  D(b) = e^(−b²) ∫₀^b e^(y²) dy,

where D is Dawson's function, and

G = √π D(b) − ½ e^(−b²) Ei(b²).

For equal separate mobilities, ρ = 1, this gives F = 0.4832. Matthiessen's rule gives 0.5, which is 3.5% above the true value. A simulation of two million electrons, with each flight ended by the earlier of two independent random collision times, gives 0.4843. The discrepancy therefore belongs to the two mechanisms acting together, not to an approximation in the integral.

**Where the two energy laws come from**

*Neutral donors.* In a band of isotropic mass m and permittivity ε, measure lengths in a = ε/m and energies in m/ε². An electron meeting a neutral donor then becomes an electron meeting a hydrogen atom. The cross-section is a² times a function of q = ka, so with velocity k/m and donor density N,

1/τ_N = Nσk/m = C(q) aN/m,  C = kσ/a.

For s waves, the singlet has statistical weight 1/4 and the triplet 3/4:

C = (4π/q)[¼ sin²δ_s + ¾ sin²δ_t].

The phases can be calculated by keeping the atom in its ground orbital P(r) = 2r e^(−r) and using the symmetrized state P(r₁)w(r₂) ± w(r₁)P(r₂). Projecting the two-electron Schrödinger equation on P(r₁) gives

[−½ d²/dr² − (1 + 1/r)e^(−2r) − q²/2] w(r) ± P(r)[Y(r) − ½(1 + q²)S] = 0,

with S = ∫Pw dr′ and Y(r) = ∫Pw/r_> dr′, where r_> is the larger of r and r′. The local potential is the nuclear attraction plus the repulsion of the orbital's charge. In the exchange part, each one-electron operator acting on P gives −½. Subtracting the total energy −½ + q²/2 leaves −½ − q²/2. Far out, w is proportional to sin(qr + δ).

The solution gives C = 19.5, 23.7, 22.9, 21.1 and 19.2 at ka = 0.1, 0.2, 0.3, 0.4 and 0.5. The constant C = 20 (Erginsoy's formula) therefore represents this calculation to about 20% in that range. It fails at very low energy: at ka = 0.02, C is only 5.1. Polarization of the donor and higher partial waves are left out. Higher waves make the scattering anisotropic, and the momentum-transfer cross-section then sets the rate; in the same approximation it gives C = 19.6, 24.3, 24.7, 24.2 and 22.9 at the same five points.

*Alloy disorder.* Let a fraction x_Ge of sites be germanium, placed at random, and let the potential on a site of volume Ω change by U with the species. With c_i = 1 on germanium sites and 0 elsewhere, the matrix element in volume V for momentum transfer p is

M = (UΩ/V) Σ_i (c_i − x_Ge) e^(ip·R_i).

Different sites are uncorrelated and each has variance x_Ge(1 − x_Ge). There are V/Ω sites, so

⟨|M|²⟩ = U²Ω x_Ge(1 − x_Ge)/V,

independent of p: the scattering is isotropic. The number of states below E per unit volume, for one spin and one valley, is (2m_d E)^(3/2)/(6π²), with m_d = (m_t² m_l)^(1/3). Its derivative is

D₁(E) = m_d^(3/2) √E/(√2 π²).

The golden rule with g equally coupled final valleys gives

1/τ_A = 2πgΩ x_Ge(1 − x_Ge) U² D₁(E) ∝ √E.

**Numbers for silicon-rich SiGe at 30 K**

Take 2% germanium, 2×10¹⁶ cm⁻³ phosphorus donors and 2×10¹³ cm⁻³ acceptors. Further inputs are U = 0.7 eV, g = 6, ε = 11.7, m_t = 0.19, m_l = 0.92 and a lattice constant of 5.44 Å. The masses give m_c = 0.258 and m_d = 0.321, and the atomic volume is 20.1 Å³. At this temperature 99.9% of the donors are neutral.

For the donors use m = m_c, so a = 11.7/0.2583 = 45.3 bohr, or 24.0 Å. The neutral density is 2.96×10⁻⁹ per cubic bohr, and in atomic units

1/τ_N = 20 × 45.3 × 2.96×10⁻⁹/0.2583 = 1.04×10⁻⁵.

For the alloy, Ω = 136 bohr³, U = 0.0257 hartree and D₁(kT) = 1.27×10⁻⁴, so

1/t_A = 2π × 6 × 136 × 0.0196 × 0.0257² × 1.27×10⁻⁴ ≈ 8.4×10⁻⁶.

Dividing the averaged times by m_c, and converting with 0.0425 cm²/Vs per atomic unit of mobility, gives

μ_N = 15,870 cm²/Vs,  μ_A = 14,660 cm²/Vs,  ρ = 1.08.

The two predictions for the combined mobility are

true average: 7364 cm²/Vs,  Matthiessen: 7621 cm²/Vs.

The rule is 3.5% too high relative to the true value. Suppose now that the combined mobility and μ_N are known, and μ_A is sought by subtraction:

1/(1/7364 − 1/15,870) = 13,740 cm²/Vs.

This is 6% below the actual alloy mobility. Because μ_A ∝ U⁻², the inferred potential is 0.7 × √(14,660/13,740) = 0.723 eV, or 3% too large.

**The general statement and its proof**

Let two positive relaxation times τ₁(E) and τ₂(E) combine by adding rates at each energy, and let every mobility be the same positively weighted average of its relaxation time. Then Matthiessen's rule never underestimates the combined mobility. It is exact if and only if τ₁/τ₂ is constant over the energies that carry weight.

For any constant λ, multiplying out shows that

λ²τ₁ + (1 − λ)²τ₂ − τ₁τ₂/(τ₁ + τ₂) = [λτ₁ − (1 − λ)τ₂]²/(τ₁ + τ₂).

To verify it, multiply the left side by τ₁ + τ₂. The coefficient of τ₁τ₂ becomes λ² + (1 − λ)² − 1 = −2λ(1 − λ), which completes the square. Now average both sides, with

λ = ⟨τ₂⟩/(⟨τ₁⟩ + ⟨τ₂⟩).

The first two terms become

(⟨τ₂⟩²⟨τ₁⟩ + ⟨τ₁⟩²⟨τ₂⟩)/(⟨τ₁⟩ + ⟨τ₂⟩)² = ⟨τ₁⟩⟨τ₂⟩/(⟨τ₁⟩ + ⟨τ₂⟩),

which is m_c times the Matthiessen mobility μ_M. Therefore

μ_M − μ = (1/m_c) ⟨[λτ₁ − (1 − λ)τ₂]²/(τ₁ + τ₂)⟩ ≥ 0.

The right side vanishes only if τ₁/τ₂ = (1 − λ)/λ wherever there is weight. For neutral and alloy scattering the ratio is ru, which varies, so the inequality is strict.

The physical reason is that the relative strength of the two mechanisms changes with energy. Alone, alloy scattering leaves slow electrons with long relaxation times, and these raise μ_A. Neutral scattering cuts those long times short. The separate mobility μ_A still counts them in full. In the same way, μ_N counts the fast electrons in full, although alloy scattering shortens their relaxation times the most.

**How large the error can be**

For this pair of laws the excess μ_M/μ − 1 depends on ρ alone. Its maximum is 3.48%, at ρ = 1.13, so the example lies almost at the worst case. The excess vanishes at both ends, but the error in the weaker mechanism does not.

If alloy scattering is weak, expand 1/(1 + ru) ≈ 1 − ru. To first order,

μ_N/μ = 1 + r⟨u⟩ = 1 + (4ρ/(3√π))(8/(3√π)) = 1 + (32/(9π))ρ.

The coefficient is 1.13, where the rule has 1. If neutral scattering is weak, expand the other way: τ ≈ t_A[1/u − 1/(ru²)]. Then

μ_A/μ = 1 + ⟨1/u²⟩/(r⟨1/u⟩) = 1 + (2/3)(9π/16)/ρ = 1 + (3π/8)/ρ,

with coefficient 1.18. Subtraction thus overstates the reciprocal mobility of a weak alloy mechanism by 13%, and that of a weak neutral mechanism by 18%, however weak it is.

In a degenerate band the weight becomes u⁴(−df/dE), apart from the measure du and constants, where f is the Fermi function. It is concentrated near the Fermi energy, where τ_N/τ_A hardly varies. With equal separate mobilities and a Fermi energy of 20 kT, the excess falls to 0.05%.

Hall mobilities need separate care. In a weak magnetic field, with cyclotron frequency ω, the response at one energy is τ/(1 + iωτ) ≈ τ − iωτ². The Hall angle is ω⟨τ²⟩/⟨τ⟩, so the Hall mobility is proportional to ⟨τ²⟩/⟨τ⟩. The constant mass factor is common to both mechanisms and cancels from the comparison. This quantity is not a linear average of τ, so the proof does not cover it. In the example, adding reciprocal Hall mobilities overestimates the combined Hall mobility by 8.7%.

**The model beside real SiGe**

The material parameters are rough typical values, and the light compensation describes clean material. Several omissions change the mobility or the excess by more than the 3.5% under discussion.

Acoustic phonons, treated as elastic with a deformation potential of 9 eV and a stiffness of 1.7×10¹¹ Pa, scatter at 0.17 times the alloy rate. Their rate is also proportional to the density of states, so their reciprocal mobility adds exactly to that of the alloy, and the excess stays at 3.5%. Ionized impurities, in the Brooks–Herring approximation, would alone allow about 360,000 cm²/Vs. Including them nevertheless raises the excess to 8.0%. The reason is their steep energy law. Apart from a logarithm, their rate varies as u⁻³, and a weak rate of this form added to a constant one costs ⟨u³⟩⟨u⁻³⟩ = 32/(3π) = 3.4 times its own reciprocal mobility in the limit of vanishing strength. That limit is approached slowly: at the strength here, and with the logarithm, the factor on the neutral rate alone is about 2.1. It is 3.4 in the example because the alloy and phonon rates rise with energy and widen the contrast. With phonons and ions both included, the mobility is 6362 cm²/Vs, 14% below the two-mechanism value. The ion figures are rough: the Brooks–Herring formula rests on the Born approximation, which needs ka well above 1, whereas ka is about 0.4 here. It overstates the scattering of slow electrons, and with it the rise in the excess: partial-wave phase shifts for the same screened potential give an ion-limited mobility near 500,000 cm²/Vs, an excess of roughly 5.5% and a total mobility near 6500 cm²/Vs.

Replacing C = 20 by the calculated s-wave C(ka) gives an excess of 6.7%, above the maximum for a constant rate. Above ka ≈ 0.2 the calculated C falls with energy while the alloy rate rises, so the ratio of the two rates varies more strongly there than it does for constant C. With higher partial waves in the momentum-transfer cross-section the fall of C begins later and the excess is 6.0%. The singlet and triplet weights in this C(ka) belong to a single valley. In silicon the donor orbital is spread over six valleys, which alters the exchange part, so the 6.7% shows how sensitive the excess is to the energy law and is not a value for silicon. Using m_d for the donor changes the excess to 3.4%; confining alloy scattering to one valley gives 1.7%. Phosphorus also binds its electron more tightly (0.045 eV) than the hydrogenic model (0.026 eV), so the true μ_N may differ appreciably.

The Boltzmann description itself has a limit. Here the wave number times the mean free path is about 13, so corrections of relative order 1/13 to the absolute mobility cannot be excluded. The few-percent excess compares two calculations within one model; it is not an accuracy claimed for the mobility of a sample.

The example is a cryogenic one. If only the ground level of the donor is counted, 73% of the donors are still neutral at 77 K with the same doping, but the ionized-impurity limit (roughly 24,000 cm²/Vs in the Brooks–Herring approximation) is already comparable with the neutral one (about 22,000). At 300 K only 0.8% are neutral in this count, and neutral scattering is negligible. The excited 1s levels of phosphorus, about 12 meV above the ground level, raise the two neutral fractions to about 79% and 3%, which leaves neutral scattering negligible at 300 K. The remaining values are in the numerical output below.

Table of computed values

```
Weak-alloy coefficient 32/(9 pi): 1.1318
Weak-neutral coefficient 3 pi/8: 1.1781
Numerical limits: 1.1316, 1.1777
mu/mu_N at rho=1, closed form: 0.4832
mu/mu_N at rho=1, flight simulation: 0.4843
Excess at rho=1: 3.47 %
Largest excess: 3.48 % at rho = 1.13
Degenerate excess (E_F = 20 kT): 0.051 %
Static exchange, ka = 0.02: k sigma/a = 5.1
Static exchange, ka = 0.10: k sigma/a = 19.5
Static exchange, ka = 0.20: k sigma/a = 23.7
Static exchange, ka = 0.30: k sigma/a = 22.9
Static exchange, ka = 0.40: k sigma/a = 21.1
Static exchange, ka = 0.50: k sigma/a = 19.2
T = 30 K, kT = 0.002585 eV
Masses m_t, m_l: 0.19, 0.92 electron masses
Masses m_c, m_d: 0.2583, 0.3214 electron masses
Permittivity 11.7, final valleys 6
Ge fraction 0.02, alloy potential 0.7 eV
Lattice constant 5.44 angstrom
Atomic volume 20.12 angstrom^3
Donors 2.0e+16, acceptors 2.0e+13 cm^-3
Donor binding energy 0.045 eV
Hydrogenic radius 23.97 angstrom
Hydrogenic binding 0.0257 eV
ka at E = 1.5 kT: 0.389
Neutral-limited mobility 15870 cm2/Vs
Alloy-limited mobility 14660 cm2/Vs
rho = 1.082, r = 0.814
True combined mobility 7364 cm2/Vs
Matthiessen mobility 7621 cm2/Vs
Excess in the example 3.48 %
Alloy mobility by subtraction 13740 cm2/Vs
Alloy potential by subtraction 0.723 eV
Excess for Hall mobilities 8.69 %
Acoustic inputs: 9.0 eV, 1.7e+11 Pa
Acoustic/alloy rate ratio 0.170
Acoustic-limited mobility 86142 cm2/Vs
Mobility with acoustic and ionized too 6362 cm2/Vs
Excess, acoustic added 3.47 %
Excess, acoustic and ionized added 7.97 %
Static-exchange neutral mobility 16743 cm2/Vs
Excess, static-exchange rate 6.66 %
Excess, donor mass m_d 3.36 %
Excess, intravalley alloy only 1.71 %
Degeneracy n/Nc = 9.7e-06
Donor radius times N_D^(1/3) = 0.065
Boltzmann parameter kl = 12.7
30 K: n = 8.41e+12 cm^-3, neutral donors 99.9 %
  mu neutral, alloy, ionized: 15870, 14660, 362646 cm2/Vs
77 K: n = 5.42e+15 cm^-3, neutral donors 72.8 %
  mu neutral, alloy, ionized: 21765, 9151, 23779 cm2/Vs
300 K: n = 1.98e+16 cm^-3, neutral donors 0.8 %
  mu neutral, alloy, ionized: 1940258, 4636, 35178 cm2/Vs
```
